# Following and Testing Coexisting Oscillations in Amplitude-Modulated Force Microscopy: a program that tests the result

```python
# RESULT UNDER TEST: a resonantly driven cantilever with van der Waals + DMT tip force
# has, for the inputs below, a curve of periodic orbits that folds twice in the rest
# height zc when followed from zc = 20 nm down to about 7 nm; between the
# folds an attractive and a repulsive oscillation are both stable, with a saddle between.
# Equation (tau = omega*t):  k(z'' + z'/Q + z) = (k*A0/Q) cos(tau) + f(zc + z)
# Symbols: k stiffness, Q quality factor, A0 free amplitude, R tip radius, a0 contact gap,
# HR = Hamaker constant times R, kappa = (4/3) E* sqrt(R), zc rest height of the tip.
# z = mean + sum a_n cos(n tau) + b_n sin(n tau); A = |(a1,b1)|, phase = atan2(b1,a1).
# Units inside: nm, nN, N/m = nN/nm, GPa = nN/nm^2; energies nN nm = 1e-18 J.
import math
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq

# ---------- rough typical inputs: silicon probe on a CeO2 film in dry gas ----------
K_LEVER, Q_LEVER, A0, RADIUS, A_CONTACT = 40.0, 400.0, 15.0, 10.0, 0.165
FREQ_HZ, HAMAKER_J, TEMP = 300e3, 1.5e-19, 295.0
E_SI, NU_SI, E_FILM, NU_FILM = 160.0, 0.27, 200.0, 0.30
E_STAR = 1 / ((1 - NU_SI**2) / E_SI + (1 - NU_FILM**2) / E_FILM)
HAMAKER = HAMAKER_J * 1e18

NH = 32                                   # number of harmonics kept
HARM = np.arange(1, NH + 1)
SIZE = 2 * NH + 1
WEIGHT = np.r_[1.0, 2 * np.ones(2 * NH)]
FIX_HEIGHT = np.r_[np.zeros(SIZE), 1.0]   # border row that holds zc fixed


def make_model(scale=1.0):
    """Q times scale and tip force over scale: their product stays the same."""
    k, q = K_LEVER, Q_LEVER * scale
    lin = np.zeros((SIZE, SIZE))
    lin[0, 0] = k
    for n in HARM:
        c, s = n, NH + n
        lin[c, c] = lin[s, s] = k * (1 - n * n)
        lin[c, s], lin[s, c] = k * n / q, -k * n / q
    drive = np.zeros(SIZE)
    drive[1] = k * A0 / q
    return SimpleNamespace(k=k, Q=q, HR=HAMAKER * RADIUS / scale, lin=lin, drive=drive,
                           kappa=4 / 3 * E_STAR * math.sqrt(RADIUS) / scale)


def force(d, m):
    gap, ind = np.maximum(d, A_CONTACT), np.maximum(A_CONTACT - d, 0)
    return -m.HR / (6 * gap**2) + m.kappa * ind**1.5


def slope(d, m):
    gap, ind = np.maximum(d, A_CONTACT), np.maximum(A_CONTACT - d, 0)
    return np.where(d > A_CONTACT, m.HR / (3 * gap**3), -1.5 * m.kappa * np.sqrt(ind))


def scalar_force(d, m):
    if d > A_CONTACT:
        return -m.HR / (6 * d * d)
    return -m.HR / (6 * A_CONTACT**2) + m.kappa * (A_CONTACT - d)**1.5


def basis(t):
    ph = np.outer(t, HARM)
    return np.hstack([np.ones((len(t), 1)), np.cos(ph), np.sin(ph)])


def motion(u, t):
    """Position, first and second derivative at one time."""
    a, b = u[1:NH + 1], u[NH + 1:]
    c, s = np.cos(HARM * t), np.sin(HARM * t)
    return (u[0] + a @ c + b @ s, HARM @ (b * c - a * s), -(HARM**2) @ (a * c + b * s))


def contact_times(u, zc):
    """Time of closest approach and the contact durations before and after it."""
    t = math.atan2(u[NH + 1], u[1]) + math.pi
    for _ in range(12):
        z, v, w = motion(u, t)
        step = v / w
        t -= step
        if abs(step) < 1e-13:
            break
    z, v, w = motion(u, t)
    depth = A_CONTACT - zc - z
    if not (depth > 1e-12 and w > 0):
        return t, 0.0, 0.0
    sides = []
    for sign in (-1, 1):
        s = sign * math.sqrt(2 * depth / w)
        for _ in range(12):
            z, v, _w = motion(u, t + s)
            step = (zc + z - A_CONTACT) / v
            s -= step
            if abs(step) < 1e-14:
                break
        sides.append(min(max(sign * s, 0.0), 1.2))
    return t, sides[0], sides[1]


XG, WG = np.polynomial.legendre.leggauss(16)
XC, WC = np.polynomial.legendre.leggauss(24)
OFFSETS = np.array([0, 0.05, 0.12, 0.25, 0.5, 1.0, 1.8])


def quadrature(u, zc):
    """Nodes and weights of the period average, panels split at the contact times."""
    t, left, right = contact_times(u, zc)
    nodes, weights = [], []
    for sign, s in ((-1, left), (1, right)):
        e = np.append(s + OFFSETS, math.pi)
        mid, half = (e[1:] + e[:-1]) / 2, (e[1:] - e[:-1]) / 2
        nodes.append(t + sign * (mid[:, None] + half[:, None] * XG).ravel())
        weights.append((half[:, None] * WG).ravel())
    if left + right > 0:
        half = (left + right) / 2
        nodes.append(t + (right - left) / 2 + half * np.sin(math.pi / 2 * XC))
        weights.append(half * math.pi / 2 * np.cos(math.pi / 2 * XC) * WC)
    return np.concatenate(nodes), np.concatenate(weights) / (2 * math.pi)


def balance(u, zc, m):
    """Harmonic-balance residual and its derivatives in u and zc."""
    t, w = quadrature(u, zc)
    B = basis(t)
    d = zc + B @ u
    project = (B * w[:, None] * WEIGHT).T
    g = slope(d, m)
    return (m.lin @ u - m.drive - project @ force(d, m),
            m.lin - project @ (g[:, None] * B), -(project @ g))


def correct(guess, border, m):
    """Newton solution in the plane border.(y - guess) = 0; also tangent, orientation."""
    y = guess.copy()
    M = np.empty((SIZE + 1, SIZE + 1))
    for _ in range(10):
        res, J, Jz = balance(y[:-1], y[-1], m)
        M[:-1, :-1], M[:-1, -1], M[-1] = J, Jz, border
        if not (np.all(np.isfinite(M)) and np.all(np.isfinite(res))):
            return None
        try:
            dy = np.linalg.solve(M, -np.append(res, border @ (y - guess)))
        except np.linalg.LinAlgError:
            return None
        y = y + dy
        size = np.linalg.norm(dy)
        if size > 5:
            return None
        if size < 1e-9:
            tangent = np.linalg.solve(M, FIX_HEIGHT)
            return y, tangent / np.linalg.norm(tangent), np.linalg.slogdet(M)[0]
    return None


def monodromy(y, m):
    """Variational equation over one period by fourth-order Magnus steps."""
    u, zc = y[:-1], y[-1]
    t, left, right = contact_times(u, zc)
    x = np.linspace(0, 1, 81)**2
    before = t - (left + (math.pi - left) * x)[::-1]
    after = t + right + (math.pi - right) * x
    if left + right > 0:
        inner = (t + (right - left) / 2 + (left + right) / 2
                 * np.sin(np.linspace(-math.pi / 2, math.pi / 2, 41)))
        edges = np.concatenate([before, inner[1:-1], after])
    else:
        edges = np.concatenate([before, after[1:]])
    h, mid = np.diff(edges), (edges[1:] + edges[:-1]) / 2
    shift = h * math.sqrt(3) / 6
    K1 = 1 - slope(zc + basis(mid - shift) @ u, m) / m.k
    K2 = 1 - slope(zc + basis(mid + shift) @ u, m) / m.k
    gam, comm = 1 / m.Q, math.sqrt(3) * h**2 / 12 * (K2 - K1)
    b11, b12, b21 = comm + gam * h / 2, h, -h * (K1 + K2) / 2 - gam * comm
    root = np.sqrt(b11**2 + b12 * b21 + 0j)
    safe = np.where(np.abs(root) < 1e-12, 1.0, root)
    ch = np.cosh(root).real
    sh = np.where(np.abs(root) < 1e-12, 1.0, np.sinh(safe) / safe).real
    steps = np.empty((len(h), 2, 2))
    steps[:, 0, 0], steps[:, 0, 1] = ch + sh * b11, sh * b12
    steps[:, 1, 0], steps[:, 1, 1] = sh * b21, ch - sh * b11
    steps *= np.exp(-gam * h / 2)[:, None, None]
    P = np.eye(2)
    for E in steps:
        P = E @ P
    return P


def summary(y, m):
    u, zc = y[:-1], y[-1]
    t, left, right = contact_times(u, zc)
    gap = zc + motion(u, t)[0]
    return SimpleNamespace(A=math.hypot(u[1], u[NH + 1]), gap=gap,
                           phase=math.degrees(math.atan2(u[NH + 1], u[1])),
                           force=scalar_force(gap, m),
                           contact=(left + right) / (2 * math.pi))


# ---------- continuation from the free oscillation ----------
model = make_model()
start = np.zeros(SIZE + 1)
start[NH + 1], start[-1] = A0, 20.0
first = correct(start, FIX_HEIGHT, model)
assert first is not None
y, tangent, orientation = first[0], -first[1], -first[2]
path, tangents, lengths, ds = [y], [tangent], [], 0.05
while y[-1] > 7.0:
    assert len(path) < 4000 and ds > 1e-7, "continuation stalled"
    guess = y + ds * tangent
    out = correct(guess, tangent, model)
    if (out is None or out[2] != orientation or out[1] @ tangent < 0.95
            or np.linalg.norm(out[0] - guess) > 0.3 * ds):
        ds /= 2
        continue
    smooth = out[1] @ tangent > 0.995
    y, tangent = out[0], out[1]
    path.append(y)
    tangents.append(tangent)
    lengths.append(ds)
    if smooth:
        ds = min(1.3 * ds, 0.12)

# ---------- stability along the path, folds ----------
radius = np.array([max(abs(np.linalg.eigvals(monodromy(p, model)))) for p in path])
flips = np.flatnonzero((radius[1:] < 1) != (radius[:-1] < 1))
rise = np.array([t[-1] for t in tangents])
folds = np.flatnonzero(np.sign(rise[1:]) != np.sign(rise[:-1]))
assert len(folds) == 2 and len(flips) == 2, (folds, flips)
assert max(abs(folds - flips)) <= 2
assert radius[0] < 1 and radius[-1] < 1


def refine_fold(i):
    def height_rate(s):
        return correct(path[i] + s * tangents[i], tangents[i], model)[1][-1]
    s = brentq(height_rate, 0, lengths[i], xtol=1e-11)
    return correct(path[i] + s * tangents[i], tangents[i], model)[0]


fold_points = [refine_fold(i) for i in folds]
fold_rates = []
for p in fold_points:
    mu = np.linalg.eigvals(monodromy(p, model))
    critical = mu[np.argmin(abs(mu - 1))]
    fold_rates.append(abs(np.log(critical + 0j)) * Q_LEVER / math.pi)
assert max(fold_rates) < 0.05, fold_rates     # a multiplier is +1 where zc turns
z_low, z_high = fold_points[0][-1], fold_points[1][-1]
assert z_low < z_high


def orbit_at(zc, begin, end):
    for i in range(begin, end):
        p, q = path[i], path[i + 1]
        if (p[-1] - zc) * (q[-1] - zc) <= 0 and p[-1] != q[-1]:
            guess = p + (zc - p[-1]) / (q[-1] - p[-1]) * (q - p)
            guess[-1] = zc
            out = correct(guess, FIX_HEIGHT, model)
            assert out is not None
            return out[0]
    raise AssertionError("height not found on this branch")


last = len(path) - 1
z_mid = (z_low + z_high) / 2
orbits = [orbit_at(z_mid, 0, folds[0]), orbit_at(z_mid, folds[0] + 1, folds[1]),
          orbit_at(z_mid, folds[1] + 1, last)]
names = ["attractive", "saddle", "repulsive"]
info = [summary(o, model) for o in orbits]
assert info[0].phase > 90 > info[2].phase
after_approach = summary(orbit_at(z_low, folds[1] + 1, last), model)
after_retract = summary(orbit_at(z_high, 0, folds[0]), model)
before_approach, before_retract = [summary(p, model) for p in fold_points]


# ---------- independent time integration of orbit and variational equation ----------
def rhs(t, s, zc, m):
    d = zc + s[0]
    f = scalar_force(d, m)
    g = m.HR / (3 * d**3) if d > A_CONTACT else -1.5 * m.kappa * math.sqrt(A_CONTACT - d)
    K = 1 - g / m.k
    return [s[1], -s[0] - s[1] / m.Q + A0 / m.Q * math.cos(t) + f / m.k,
            s[3], -K * s[2] - s[3] / m.Q, s[5], -K * s[4] - s[5] / m.Q]


multipliers, orbit_errors, det_errors, saddle_map, saddle_state = [], [], [], None, None
for name, o in zip(names, orbits):
    x0 = np.array(motion(o[:-1], 0.0)[:2])
    sol = solve_ivp(rhs, (0, 2 * math.pi), [*x0, 1, 0, 0, 1], method="DOP853",
                    rtol=1e-10, atol=1e-12, max_step=0.05, args=(o[-1], model))
    end = sol.y[:, -1]
    M = np.array([[end[2], end[4]], [end[3], end[5]]])
    orbit_errors.append(np.linalg.norm(np.linalg.solve(np.eye(2) - M, end[:2] - x0)))
    det_errors.append(abs(np.linalg.det(M) - math.exp(-2 * math.pi / Q_LEVER)))
    direct = np.linalg.det(np.eye(2) - M)
    magnus = np.linalg.det(np.eye(2) - monodromy(o, model))
    assert abs(direct / magnus - 1) < 0.03, (name, direct, magnus)
    multipliers.append(np.linalg.eigvals(M))
    if name == "saddle":
        saddle_map, saddle_state = M, x0
    amp2 = o[1:NH + 1]**2 + o[NH + 1:SIZE]**2
    assert abs(HARM**2 @ amp2 / (A0 * o[NH + 1]) - 1) < 1e-5    # energy balance
assert max(orbit_errors) < 0.02, orbit_errors
assert max(det_errors) < 1e-6, det_errors
assert max(abs(multipliers[0])) < 1 and max(abs(multipliers[2])) < 1
assert max(abs(multipliers[1])) > 1


# ---------- transients from both sides of the saddle ----------
def settle(state, zc, m, periods=1500, n=1024):
    """Exact linear flow with tip-force kicks; returns final amplitude and phase."""
    h = 2 * math.pi / n
    generator = np.array([[0, 1], [-1, -1 / m.Q]])
    (r11, r12), (r21, r22) = expm(h * generator).tolist()
    w, v = (expm(h / 2 * generator) @ np.array([state[0], state[1] - A0])).tolist()
    times = (np.arange(n) + 0.5) * h
    table = (zc + A0 * np.sin(times)).tolist()
    vdw, hertz, touch = h * m.HR / (6 * m.k), h * m.kappa / m.k, A_CONTACT
    adhesion = vdw / touch**2
    for _ in range(periods):
        record = []
        for s in table:
            d = s + w
            record.append(d)
            if d > touch:
                v -= vdw / (d * d)
            else:
                v += hertz * (touch - d)**1.5 - adhesion
            w, v = r11 * w + r12 * v, r21 * w + r22 * v
    z = np.array(record) - zc
    a, b = 2 * np.mean(z * np.cos(times)), 2 * np.mean(z * np.sin(times))
    return math.hypot(a, b), math.degrees(math.atan2(b, a))


values, vectors = np.linalg.eig(saddle_map)
unstable = np.real(vectors[:, np.argmax(abs(values))])
KICK = 0.1
finals = [settle(saddle_state + s * KICK * unstable, z_mid, model) for s in (1, -1)]
finals.sort(key=lambda r: -r[1])
for (amp, phase), target in zip(finals, (info[0], info[2])):
    assert abs(amp - target.A) < 0.03 and abs(phase - target.phase) < 1.0, (finals, info)


# ---------- averaged theory ----------
def averaged_G(A, D, m):
    def integrand(th):
        return scalar_force(D + A * math.cos(th), m) * math.cos(th)
    x = (A_CONTACT - D) / A
    cuts = [0, math.acos(x), math.pi] if -1 < x < 1 else [0, math.pi]
    total = sum(quad(integrand, p, q, epsabs=1e-10, epsrel=1e-9, limit=200)[0]
                for p, q in zip(cuts[:-1], cuts[1:]))
    return 2 * m.Q / m.k * total / math.pi


test_A, test_D = 13.8, 14.2
closed = (Q_LEVER * model.HR * test_A
          / (3 * K_LEVER * (test_D**2 - test_A**2)**1.5))
assert abs(closed / averaged_G(test_A, test_D, model) - 1) < 1e-6


def compare_S(y, m):
    """S from full multipliers and from the averaged formula -G G_A / A."""
    mu = np.linalg.eigvals(monodromy(y, m)).astype(complex)
    full = ((m.Q / math.pi * (np.log(mu[0]) - np.log(mu[1])) / 2)**2).real
    A, D, e = math.hypot(y[1], y[NH + 1]), y[-1] + y[0], 1e-4
    GA = (averaged_G(A + e, D, m) - averaged_G(A - e, D, m)) / (2 * e)
    return full, -averaged_G(A, D, m) * GA / A


SCALE = 20.0
S_real, S_weak = [], []
for o in orbits:
    S_real.append(compare_S(o, model))
    y, old = o.copy(), 1.0
    for scale in np.geomspace(1, SCALE, 17)[1:]:
        weak = make_model(scale)
        D, ratio = y[-1] + y[0], old / scale
        guess = y.copy()
        guess[0] *= ratio
        guess[2:NH + 1] *= ratio
        guess[NH + 2:SIZE] *= ratio
        guess[-1] = D - guess[0]
        out = correct(guess, FIX_HEIGHT, weak)
        assert out is not None
        y, old = out[0], scale
    S_weak.append(compare_S(y, weak))
error_real = max(abs(a / f - 1) for f, a in S_real)
error_weak = max(abs(a / f - 1) for f, a in S_weak)
assert error_weak < 0.06 and error_weak < 0.2 * error_real, (S_real, S_weak)

scan_A, counts = [2.0, 8.0, 14.5], []
for A in scan_A:
    values = [A * A + averaged_G(A, D, model)**2 - A0**2
              for D in np.arange(A - 0.5, A + 1.0, 0.005)]
    counts.append(int(np.sum(np.diff(np.sign(values)) != 0)))
assert counts == [3, 1, 3], counts

# ---------- size of neglected effects ----------
thermal = math.sqrt(sc.k * TEMP * 1e18 / K_LEVER)
separation = [np.hypot(orbits[i][1] - orbits[1][1],
                       orbits[i][NH + 1] - orbits[1][NH + 1]) for i in (0, 2)]
beam = [brentq(lambda b: math.cos(b) * math.cosh(b) + 1, *br) for br in ((1, 3), (4, 5))]
freq_ratio = (beam[1] / beam[0])**2
rep = orbits[2]
force6 = K_LEVER * 35 * math.hypot(rep[6], rep[NH + 6])
second_mode = force6 / (K_LEVER * freq_ratio**2 * abs(1 - (6 / freq_ratio)**2))
WATER_TENSION, CONTACT_VOLT = 0.072, 0.2
meniscus = 4 * math.pi * WATER_TENSION * RADIUS
electro = math.pi * sc.epsilon_0 * 1e9 * RADIUS * CONTACT_VOLT**2 / info[0].gap
indent = A_CONTACT - info[2].gap
assert indent > 0
pressure = 2 * E_STAR / math.pi * math.sqrt(indent / RADIUS)
adhesion_work = HAMAKER / (12 * math.pi * A_CONTACT**2)
tabor = (RADIUS * adhesion_work**2 / (E_STAR**2 * A_CONTACT**3))**(1 / 3)
to_eV = 1e-18 / sc.e
air_loss = math.pi * K_LEVER * info[2].A**2 / Q_LEVER * to_eV
hysteresis = adhesion_work * math.pi * RADIUS * indent * to_eV

# ---------- printed numbers ----------
print(f"k = {K_LEVER} N/m, Q = {Q_LEVER:.0f}, f0 = {FREQ_HZ/1e3:.0f} kHz, A0 = {A0} nm")
print(f"R = {RADIUS} nm, H = {HAMAKER_J:.2e} J, a0 = {A_CONTACT} nm, T = {TEMP} K")
print(f"Si: E = {E_SI} GPa, nu = {NU_SI}; CeO2: E = {E_FILM} GPa, nu = {NU_FILM}")
print(f"effective modulus E* = {E_STAR:.1f} GPa, kappa = {model.kappa:.1f} nN/nm^1.5")
print(f"adhesion force HR/(6 a0^2) = {model.HR/(6*A_CONTACT**2):.2f} nN")
print(f"harmonics = {NH}, path points = {len(path)}, steps {min(lengths):.1e} to "
      f"{max(lengths):.2f} nm")
print(f"path heights: from {path[0][-1]:.2f} to {path[-1][-1]:.2f} nm")
print(f"fold ending attractive branch: zc = {z_low:.3f} nm")
print(f"fold ending repulsive branch: zc = {z_high:.3f} nm")
print(f"coexistence width = {z_high-z_low:.3f} nm")
print(f"|Q ln(mu)/pi| at folds = {fold_rates[0]:.1e}, {fold_rates[1]:.1e}")
for label, p, q in (("approach", before_approach, after_approach),
                    ("retraction", before_retract, after_retract)):
    print(f"{label} jump: A {p.A:.3f} -> {q.A:.3f} nm, phase {p.phase:.2f} -> "
          f"{q.phase:.2f} deg")
    print(f"  closest gap {p.gap:.4f} -> {q.gap:.4f} nm")
print(f"mid-window height zc = {z_mid:.3f} nm")
for name, s, mu in zip(names, info, multipliers):
    print(f"{name}: A = {s.A:.3f} nm, phase = {s.phase:.2f} deg, gap = {s.gap:.4f} nm")
    print(f"  force at closest gap = {s.force:.2f} nN, contact fraction = {s.contact:.4f}")
    print(f"  multipliers = {mu[0]:.5f}, {mu[1]:.5f}; moduli = {abs(mu[0]):.5f}, "
          f"{abs(mu[1]):.5f}")
print(f"exp(-2 pi/Q) = {math.exp(-2*math.pi/Q_LEVER):.6f}, "
      f"largest determinant error = {max(det_errors):.1e}")
print(f"largest orbit error against time integration = {max(orbit_errors):.1e} nm")
print(f"saddle displaced by +/-{KICK} (nm, nm/rad): final A, phase:")
for amp, phase in finals:
    print(f"  A = {amp:.3f} nm, phase = {phase:.2f} deg")
for name, a, b in zip(names, S_real, S_weak):
    print(f"S {name}: full {a[0]:.2f}, averaged {a[1]:.2f}; weak force: {b[0]:.2f}, "
          f"{b[1]:.2f}")
print(f"largest relative error of S at mid-window: {error_real:.3f}; with Q x {SCALE:.0f} and "
      f"force / {SCALE:.0f}: {error_weak:.4f}")
print(f"G without contact at A = {test_A}, D = {test_D} nm: {closed:.4f} nm")
print(f"averaged solutions at A = {scan_A} nm: {counts}")
print(f"thermal rms motion of the free lever = {thermal:.4f} nm")
print(f"distance to saddle (a1,b1): attractive {separation[0]:.3f}, "
      f"repulsive {separation[1]:.3f} nm")
print(f"second mode: frequency ratio {freq_ratio:.3f}, motion {second_mode:.4f} nm")
print(f"water meniscus force, if humid (0.072 N/m) = {meniscus:.2f} nN")
print(f"electrostatic force at {CONTACT_VOLT} V, attractive gap = {electro:.4f} nN")
print(f"repulsive orbit: indentation = {indent:.4f} nm, peak pressure = {pressure:.2f} GPa")
print(f"work of adhesion = {adhesion_work:.4f} J/m^2, Tabor parameter = {tabor:.3f}")
print(f"air loss per cycle = {air_loss:.1f} eV, full adhesion loss = {hysteresis:.2f} eV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
k = 40.0 N/m, Q = 400, f0 = 300 kHz, A0 = 15.0 nm
R = 10.0 nm, H = 1.50e-19 J, a0 = 0.165 nm, T = 295.0 K
Si: E = 160.0 GPa, nu = 0.27; CeO2: E = 200.0 GPa, nu = 0.3
effective modulus E* = 96.7 GPa, kappa = 407.6 nN/nm^1.5
adhesion force HR/(6 a0^2) = 9.18 nN
harmonics = 32, path points = 380, steps 7.6e-05 to 0.12 nm
path heights: from 20.00 to 6.93 nm
fold ending attractive branch: zc = 12.669 nm
fold ending repulsive branch: zc = 15.027 nm
coexistence width = 2.359 nm
|Q ln(mu)/pi| at folds = 6.2e-03, 1.9e-02
approach jump: A 12.537 -> 12.684 nm, phase 123.30 -> 57.74 deg
  closest gap 0.1337 -> -0.0220 nm
retraction jump: A 15.000 -> 14.732 nm, phase 90.41 -> 100.85 deg
  closest gap 0.0254 -> 0.2959 nm
mid-window height zc = 13.848 nm
attractive: A = 13.669 nm, phase = 114.32 deg, gap = 0.1810 nm
  force at closest gap = -7.63 nN, contact fraction = 0.0000
  multipliers = 0.99145+0.03793j, 0.99145-0.03793j; moduli = 0.99218, 0.99218
saddle: A = 13.767 nm, phase = 113.39 deg, gap = 0.0815 nm
  force at closest gap = 0.65 nN, contact fraction = 0.0351
  multipliers = 0.95009, 1.03613; moduli = 0.95009, 1.03613
repulsive: A = 13.854 nm, phase = 67.46 deg, gap = -0.0116 nm
  force at closest gap = 21.07 nN, contact fraction = 0.0503
  multipliers = 0.98999+0.06582j, 0.98999-0.06582j; moduli = 0.99218, 0.99218
exp(-2 pi/Q) = 0.984415, largest determinant error = 1.0e-13
largest orbit error against time integration = 1.4e-04 nm
saddle displaced by +/-0.1 (nm, nm/rad): final A, phase:
  A = 13.669 nm, phase = 114.32 deg
  A = 13.854 nm, phase = 67.47 deg
S attractive: full -23.70, averaged -28.43; weak force: -23.48, -23.69
S saddle: full 30.47, averaged 31.10; weak force: 30.21, 30.27
S repulsive: full -71.56, averaged -45.80; weak force: -74.97, -73.55
largest relative error of S at mid-window: 0.360; with Q x 20 and force / 20: 0.0189
G without contact at A = 13.8, D = 14.2 nm: 1.8409 nm
averaged solutions at A = [2.0, 8.0, 14.5] nm: [3, 1, 3]
thermal rms motion of the free lever = 0.0101 nm
distance to saddle (a1,b1): attractive 0.243, repulsive 10.777 nm
second mode: frequency ratio 6.267, motion 0.0061 nm
water meniscus force, if humid (0.072 N/m) = 9.05 nN
electrostatic force at 0.2 V, attractive gap = 0.0615 nN
repulsive orbit: indentation = 0.1766 nm, peak pressure = 8.18 GPa
work of adhesion = 0.1461 J/m^2, Tabor parameter = 0.172
air loss per cycle = 376.4 eV, full adhesion loss = 5.06 eV
ALL CHECKS PASSED
```
